# Rate-squared weights for fitting linear-parabolic oxide growth: a program that tests the result

```python
"""
Result under test: oxide growth x^2 + A x = B (t + tau) can be fitted by
regressing time t on (1, x, x^2), with squared time residuals weighted by the
squared growth rate [B/(2x+A)]^2, when thickness x has uniform noise sigma.
The fit agrees with direct thickness least squares to first order in sigma,
and has a persistent bias of order sigma^2 that is predicted and tested.
Units: x, A, sigma in nm; t, tau in h; B in nm^2/h.
Coefficients: t = c0 + c1 x + c2 x^2; A = c1/c2, B = 1/c2, tau = -c0.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

A_true, B_true, tau_true, sigma = 160.0, 12000.0, 0.2, 1.0
truth = np.array([A_true, B_true, tau_true])
times = np.array([0.5, 0.75, 1, 1.5, 2, 3, 4, 6, 8, 10, 13, 16], float)
n_data = len(times)


def thickness(t, p):
    A, B, tau = p
    return -A / 2 + np.sqrt(A**2 / 4 + B * (t + tau))


def regress(x, t, weight):
    """Weighted quadratic regression, also for stacks of data sets."""
    unit = 100.0  # internal length scale for good conditioning
    u = x / unit
    basis = np.stack([np.ones_like(u), u, u**2], axis=-1)
    weighted_t = np.swapaxes(basis * weight[..., None], -1, -2)
    rhs = weighted_t @ (t * np.ones_like(x))[..., None]
    c = np.linalg.solve(weighted_t @ basis, rhs)[..., 0]
    c = c / np.array([1.0, unit, unit**2])
    return np.stack([c[..., 1] / c[..., 2], 1 / c[..., 2], -c[..., 0]], axis=-1)


def reweighted(x, t, A, prior=1.0):
    A = np.asarray(A)[..., None]
    return regress(x, t, prior * (100.0 / (2 * x + A))**2)


def iterative_fit(x, t, prior=1.0, rounds=20):
    p = regress(x, t, prior * np.ones_like(x))
    for _ in range(rounds):
        p = reweighted(x, t, p[..., 0], prior)
    return p


def direct_fit(x, t, start):
    """Gauss-Newton least squares on thickness residuals."""
    p = np.array(start, float)
    for _ in range(20):
        X = thickness(t, p)
        D = 2 * X + p[0]
        jac = np.column_stack([-X / D, (t + p[2]) / D, p[1] / D])
        scale = np.array([100.0, 1e4, 1.0])
        p = p + scale * np.linalg.lstsq(jac * scale, x - X, rcond=None)[0]
    return p


def basis_and_slope(x, p):
    return np.column_stack([np.ones_like(x), x, x**2]), (2 * x + p[0]) / p[1]


def to_physical(p):
    """Jacobian of (A, B, tau) with respect to (c0, c1, c2)."""
    A, B, _ = p
    return np.array([[0, B, -A * B], [0, 0, -B**2], [-1, 0, 0]], float)


def covariance(x, p, noise, weighted=True):
    phi, slope = basis_and_slope(x, p)
    if weighted:
        gain = np.linalg.pinv(phi / slope[:, None])
    else:
        gain = np.linalg.pinv(phi) * slope
    gain = to_physical(p) @ gain
    return noise**2 * gain @ gain.T


def noise_estimate(x, t, p):
    A, B, tau = (p[..., i, None] for i in range(3))
    residual = t - ((x**2 + A * x) / B - tau)
    return np.sum((residual * B / (2 * x + A))**2, axis=-1) / (n_data - 3)


# Growth from the rate equation, compared with the closed form
x_start = brentq(lambda x: x**2 + A_true * x - B_true * tau_true, 0, 100)
growth = solve_ivp(lambda t, x: B_true / (2 * x + A_true), (0, times[-1]),
                   [x_start], t_eval=times, rtol=1e-11, atol=1e-11)
X = growth.y[0]
assert np.allclose(X, thickness(times, truth), rtol=1e-8)
assert np.allclose(iterative_fit(X, times), truth, rtol=1e-5)
rate = B_true / (2 * X + A_true)

# One synthetic data set
rng = np.random.default_rng(7)
unit_noise = rng.standard_normal(n_data)
x_obs = X + sigma * unit_noise
history = [regress(x_obs, times, np.ones(n_data))]
for _ in range(20):
    history.append(reweighted(x_obs, times, history[-1][0]))
fit = history[-1]
assert abs(history[-1][0] - history[-2][0]) < 1e-6
s_fit = np.sqrt(noise_estimate(x_obs, times, fit))
fit_error = np.sqrt(np.diag(covariance(x_obs, fit, s_fit)))
direct = direct_fit(x_obs, times, fit)

# Contraction factor: analytic derivative against finite difference
phi, _ = basis_and_slope(x_obs, fit)
D = 2 * x_obs + fit[0]
res = times - ((x_obs**2 + fit[0] * x_obs) / fit[1] - fit[2])
root_weighted = phi / D[:, None]
dc = np.linalg.pinv(root_weighted) @ (-2 * res / D**2)
contraction = fit[1] * (dc[1] - fit[0] * dc[2])
h = 0.1
contraction_fd = (reweighted(x_obs, times, fit[0] + h)[0]
                  - reweighted(x_obs, times, fit[0] - h)[0]) / (2 * h)
assert abs(contraction - contraction_fd) < 1e-3 * abs(contraction) + 1e-6
assert abs(contraction) < 1

# Monte Carlo test of noise transfer, standard errors and noise estimate
n_runs = 20000
x_mc = X + sigma * rng.standard_normal((n_runs, n_data))
residual_mc = times - ((x_mc**2 + A_true * x_mc) / B_true - tau_true)
spread_t = residual_mc.std(axis=0)
assert np.allclose(spread_t, sigma / rate, rtol=0.03)
mc_w = iterative_fit(x_mc, times)
mc_u = regress(x_mc, times, np.ones_like(x_mc))
cov_w = covariance(X, truth, sigma)
se_w = np.sqrt(np.diag(cov_w))
se_u = np.sqrt(np.diag(covariance(X, truth, sigma, weighted=False)))
std_w, std_u = mc_w.std(axis=0), mc_u.std(axis=0)
assert np.allclose(std_w, se_w, rtol=0.05)
assert np.allclose(std_u, se_u, rtol=0.05)
assert np.all(std_w < std_u)
corr_AB = cov_w[0, 1] / (se_w[0] * se_w[1])
corr_mc = np.corrcoef(mc_w[:, 0], mc_w[:, 1])[0, 1]
assert abs(corr_AB - corr_mc) < 0.02
s2_mean = noise_estimate(x_mc, times, mc_w).mean()
assert abs(s2_mean / sigma**2 - 1) < 0.03

# Difference from direct thickness fitting must shrink as noise squared
gaps = []
for size in (0.1, 0.01):
    x_small = X + size * unit_noise
    p_small = iterative_fit(x_small, times)
    gaps.append(np.linalg.norm(
        (p_small - direct_fit(x_small, times, truth)) / se_w))
gap_ratio = gaps[0] / gaps[1]
assert 85 < gap_ratio < 115

# Persistent bias: formula against the fit to the full noise distribution
nodes, node_weights = np.polynomial.hermite_e.hermegauss(12)
node_weights = node_weights / node_weights.sum()


def replicate_limit_bias(noise):
    x_all = (X[:, None] + noise * nodes).ravel()
    t_all = np.repeat(times, len(nodes))
    return iterative_fit(x_all, t_all, np.tile(node_weights, n_data)) - truth


def bias_formula(noise):
    phi, slope = basis_and_slope(X, truth)
    dphi = np.column_stack([np.zeros(n_data), np.ones(n_data), 2 * X])
    K = np.linalg.pinv(phi / slope[:, None])
    b = -K @ (K.T @ (dphi / slope[:, None]).sum(axis=0))
    b[0] += 3 / B_true
    return noise**2 * to_physical(truth) @ b


small = 0.3
mismatch = (replicate_limit_bias(small) - bias_formula(small)) / se_w
assert np.max(np.abs(mismatch)) < 0.01 * np.max(
    np.abs(bias_formula(small) / se_w))
bias_1, bias_full = bias_formula(sigma), replicate_limit_bias(sigma)
replicates = (se_w[0] / bias_full[0])**2

# Neglected fast growth of thin oxide: extra rate K exp(-x/L)
L_thin, x_native = 7.0, 1.0


def fast_rate(x, K):
    return B_true / (2 * x + A_true) + K * np.exp(-x / L_thin)


K_thin = brentq(lambda K: quad(lambda x: 1 / fast_rate(x, K), x_native, X[-1],
                              points=[20, 50, 100], limit=200)[0]
                - times[-1], 0, 1e5)
thin = solve_ivp(lambda t, x: fast_rate(x, K_thin), (0, times[-1]),
                 [x_native], t_eval=times, rtol=1e-10, atol=1e-10).y[0]
assert abs(thin[-1] - X[-1]) < 1e-3
thin_shift = iterative_fit(thin, times) - truth
extra_fraction = K_thin * np.exp(-thin[0] / L_thin) * (
    2 * thin[0] + A_true) / B_true

# Other neglected effects
jitter_min = 0.5
jitter_nm = rate * jitter_min / 60
T, E_B, E_lin = 1273.0, 1.2, 2.0
per_kelvin = 100 * charge / (boltzmann * T**2)
scaled = iterative_fit(1.01 * x_obs, times)
assert np.allclose(scaled / fit, [1.01, 1.01**2, 1.0], rtol=1e-6)


def show(label, p, digits=(2, 1, 4)):
    print(f"{label}: A {p[0]:.{digits[0]}f} nm, B {p[1]:.{digits[1]}f} nm^2/h,"
          f" tau {p[2]:.{digits[2]}f} h")


show("true parameters", truth)
print(f"thickness noise sigma: {sigma:.2f} nm; data points: {n_data}")
print(f"effective starting thickness: {x_start:.2f} nm")
print("t (h) | true x (nm) | measured x (nm) | true rate (nm/h)")
for row in zip(times, X, x_obs, rate):
    print("%5.2f | %7.2f | %7.2f | %6.2f" % row)
print(f"weight ratio, first to last point: {(rate[0] / rate[-1])**2:.2f}")
print(f"time residual spread, first point: {spread_t[0]:.4f} h (Monte Carlo),"
      f" {sigma / rate[0]:.4f} h (formula)")
print(f"time residual spread, last point: {spread_t[-1]:.4f} h (Monte Carlo),"
      f" {sigma / rate[-1]:.4f} h (formula)")
show("equal-weight fit", history[0])
print("A after rounds 0 to 4 (nm):",
      ", ".join(f"{p[0]:.5f}" for p in history[:5]))
print(f"contraction factor: {contraction:.5f} (formula),"
      f" {contraction_fd:.5f} (finite difference)")
show("converged weighted fit", fit)
print(f"fitted B converted: {fit[1] * 1e-6:.6f} um^2/h")
show("its estimated standard errors", fit_error)
print(f"noise estimated from this fit: {s_fit:.3f} nm")
show("direct thickness fit", direct)
print(f"gap to direct fit, noise 0.1 nm over 0.01 nm: ratio {gap_ratio:.2f}")
print(f"Monte Carlo runs: {n_runs}")
show("weighted standard errors, formula", se_w)
show("weighted standard errors, Monte Carlo", std_w)
show("equal-weight standard errors, formula", se_u)
show("equal-weight standard errors, Monte Carlo", std_u)
print(f"correlation of A and B: {corr_AB:.4f} (formula), {corr_mc:.4f} (MC)")
print(f"mean squared-noise estimate: {s2_mean:.4f} nm^2")
show("Monte Carlo mean minus truth", mc_w.mean(axis=0) - truth, (3, 2, 5))
show("persistent bias, formula", bias_1, (3, 2, 5))
show("persistent bias, full distribution", bias_full, (3, 2, 5))
print(f"replicates making bias in A equal its error: {replicates:.0f}")
print(f"thin-oxide term: K {K_thin:.1f} nm/h, L {L_thin:.1f} nm,"
      f" starting film {x_native:.1f} nm")
print(f"extra rate at first point: {100 * extra_fraction:.2f} % of model rate")
show("fit shifts from thin-oxide term", thin_shift)
print(f"timing jitter {jitter_min:.1f} min as thickness:"
      f" {jitter_nm[0]:.3f} nm first, {jitter_nm[-1]:.3f} nm last")
print(f"temperature {T:.0f} K; energies: B {E_B:.1f} eV, B/A {E_lin:.1f} eV")
print(f"change per 1 K: B {E_B * per_kelvin:.2f} %,"
      f" B/A {E_lin * per_kelvin:.2f} %, A {(E_B - E_lin) * per_kelvin:.2f} %")
print(f"1 % thickness scale error: A {100 * (scaled[0] / fit[0] - 1):.2f} %,"
      f" B {100 * (scaled[1] / fit[1] - 1):.2f} %")
print("checks complete")
```

Output:

```
true parameters: A 160.00 nm, B 12000.0 nm^2/h, tau 0.2000 h
thickness noise sigma: 1.00 nm; data points: 12
effective starting thickness: 13.81 nm
t (h) | true x (nm) | measured x (nm) | true rate (nm/h)
 0.50 |   41.66 |   41.66 |  49.32
 0.75 |   53.42 |   53.72 |  44.97
 1.00 |   64.22 |   63.95 |  41.60
 1.50 |   83.71 |   82.82 |  36.65
 2.00 |  101.11 |  100.65 |  33.13
 3.00 |  131.66 |  130.67 |  28.35
 4.00 |  158.33 |  158.39 |  25.18
 6.00 |  204.25 |  205.59 |  21.11
 8.00 |  243.73 |  243.24 |  18.53
10.00 |  278.89 |  278.27 |  16.72
13.00 |  325.96 |  326.45 |  14.78
16.00 |  368.11 |  368.46 |  13.39
weight ratio, first to last point: 13.57
time residual spread, first point: 0.0202 h (Monte Carlo), 0.0203 h (formula)
time residual spread, last point: 0.0749 h (Monte Carlo), 0.0747 h (formula)
equal-weight fit: A 163.02 nm, B 12086.7 nm^2/h, tau 0.2011 h
A after rounds 0 to 4 (nm): 163.01547, 165.02396, 165.00773, 165.00787, 165.00786
contraction factor: -0.00804 (formula), -0.00804 (finite difference)
converged weighted fit: A 165.01 nm, B 12131.6 nm^2/h, tau 0.2082 h
fitted B converted: 0.012132 um^2/h
its estimated standard errors: A 5.83 nm, B 138.9 nm^2/h, tau 0.0201 h
noise estimated from this fit: 0.683 nm
direct thickness fit: A 164.98 nm, B 12130.5 nm^2/h, tau 0.2082 h
gap to direct fit, noise 0.1 nm over 0.01 nm: ratio 99.92
Monte Carlo runs: 20000
weighted standard errors, formula: A 8.34 nm, B 198.5 nm^2/h, tau 0.0292 h
weighted standard errors, Monte Carlo: A 8.27 nm, B 197.1 nm^2/h, tau 0.0289 h
equal-weight standard errors, formula: A 10.29 nm, B 239.8 nm^2/h, tau 0.0369 h
equal-weight standard errors, Monte Carlo: A 10.28 nm, B 239.5 nm^2/h, tau 0.0367 h
correlation of A and B: 0.9834 (formula), 0.9832 (MC)
mean squared-noise estimate: 0.9998 nm^2
Monte Carlo mean minus truth: A -0.053 nm, B -0.08 nm^2/h, tau -0.00095 h
persistent bias, formula: A -0.363 nm, B -7.20 nm^2/h, tau -0.00168 h
persistent bias, full distribution: A -0.363 nm, B -7.20 nm^2/h, tau -0.00168 h
replicates making bias in A equal its error: 529
thin-oxide term: K 339.2 nm/h, L 7.0 nm, starting film 1.0 nm
extra rate at first point: 1.83 % of model rate
fit shifts from thin-oxide term: A -0.58 nm, B -11.9 nm^2/h, tau -0.0030 h
timing jitter 0.5 min as thickness: 0.411 nm first, 0.112 nm last
temperature 1273 K; energies: B 1.2 eV, B/A 2.0 eV
change per 1 K: B 0.86 %, B/A 1.43 %, A -0.57 %
1 % thickness scale error: A 1.00 %, B 2.01 %
checks complete
```
